# How far a Langevin heat reservoir sits from its target temperature

## Problem

In a molecular-dynamics simulation of heat flow, a source and a sink are joined by a piece of material. Each is a block of \(N\) classical atoms coupled to a Langevin thermostat. A velocity component \(v\) of a reservoir atom of mass \(m\) obeys

\[
m\,dv=F\,dt-m\gamma v\,dt+\sqrt{2m\gamma k_BT_0}\,dW ,
\]

where \(F\) is the force from all other atoms, \(\gamma\) the damping rate, \(T_0\) the target temperature, and \(dW\) an independent random increment with zero mean and variance \(dt\). All \(3N\) components are treated in this way. The outer ends are held by immobile walls. Numerical values are given in eV, ps, nW and K, and the Debye formulas in part (e) use \(\hbar=1\).

Take \(N=1000\) and a power of \(P=100\) nW, which is 0.6242 eV/ps. The blocks are cubic SiC with \(5\times5\times5\) cells of eight atoms. The source target is 510 K and the sink target 490 K.

(a) Find the mean power that the thermostat supplies, in terms of the mean kinetic temperature of the block.

(b) The energy-relaxation rate is quoted as 1 per ps. Decide how this rate is related to \(\gamma\), and find how far each block is from its target.

(c) Find the error in the thermal conductance if the difference of the targets is used as the temperature difference. Can stronger damping remove the problem?

(d) For how long must the kinetic temperature be averaged to resolve the offset to 5 percent?

(e) Estimate the effect of a non-uniform temperature in the block, and of quantum statistics.

## Solution

### (a) Power from the thermostat

During \(dt\) the kinetic energy of one component changes by

\[
d\!\left(\tfrac12mv^2\right)=mv\,dv+\tfrac12m(dv)^2 .
\]

The second-order term must be kept, because the random part of \(dv\) is of order \(\sqrt{dt}\). Its mean square is

\[
\langle(dv)^2\rangle=\frac{2m\gamma k_BT_0}{m^2}\,dt=\frac{2\gamma k_BT_0}{m}\,dt ,
\]

up to terms of higher order in \(dt\). In the first term, \(\langle v\,dW\rangle=0\), since the increment is independent of the velocity at the start of the interval. Therefore

\[
\frac{d}{dt}\left\langle\tfrac12mv^2\right\rangle
=\langle vF\rangle-\gamma\langle mv^2\rangle+\gamma k_BT_0 .
\]

The first term on the right is the work of the interatomic forces. The other two are the thermostat's: friction removes energy and noise supplies it. Define the mean kinetic temperature of the block by

\[
\sum_{i=1}^{3N}\langle m_iv_i^2\rangle=3Nk_B\bar T .
\]

Summing the thermostat terms over the \(3N\) components gives

\[
P=K(T_0-\bar T),\qquad K=3N\gamma k_B .
\]

The masses have dropped out, and nothing was assumed about the form of the interatomic forces. The atoms need not share one temperature either, because \(\bar T\) is an average over them. If only one Cartesian direction were thermostatted, \(3N\) would become \(N\), and \(\bar T\) would refer to that direction alone.

In a steady state the mean energy stored in the block is constant, and the immobile walls do no work. The power supplied by the thermostat must then leave as heat current into the material. For a source \(P>0\), so \(\bar T<T_0\). For a sink \(P<0\), so \(\bar T>T_0\). The offset is what drives the exchange: at \(\bar T=T_0\) noise and friction balance and no net heat passes. Since \(\bar T\) cannot be negative, a source can never deliver more than \(KT_0\).

### (b) The meaning of the rate, and the offset

In a harmonic solid with the same \(\gamma\) on every atom, the damping does not mix the normal modes. A mode with mass-weighted coordinate \(q\) then obeys, apart from noise,

\[
\ddot q+\gamma\dot q+\omega^2q=0 .
\]

Inserting \(q\propto e^{\mu t}\) gives

\[
\mu_\pm=-\frac{\gamma}{2}\pm\sqrt{\frac{\gamma^2}{4}-\omega^2} .
\]

The noise strength does not depend on the state, so it cancels from the equations for the deviations of \(\langle q^2\rangle\), \(\langle q\dot q\rangle\) and \(\langle\dot q^2\rangle\) from equilibrium. These deviations evolve as products of two noise-free solutions, with exponents

\[
\mu_++\mu_-=-\gamma,\qquad 2\mu_\pm=-\gamma\pm\sqrt{\gamma^2-4\omega^2} .
\]

For an underdamped mode, \(\gamma<2\omega\), the square root is imaginary. All three exponents have real part \(-\gamma\), and the excess energy decays with the envelope \(e^{-\gamma t}\).

The energy balance shows the reason. Friction acts on kinetic energy alone, and removes it at the rate \(2\gamma\). In a weakly damped vibration, half of the excess energy is kinetic when averaged over a cycle. The total therefore decays at half that rate:

\[
\frac{dE}{dt}=-\gamma(E-E_0),
\]

where \(E_0\) is the equilibrium energy. A free particle has no potential energy to share the loss, so its excess kinetic energy decays at \(2\gamma\).

This was tested on a three-dimensional harmonic chain of 12 atoms with alternating masses of 28 and 12 atomic mass units. With \(\gamma=1\) per ps on every atom, and an initial excess shared equally between kinetic and potential energy, the mean decay rate over 1 ps was 0.9994 per ps.

For a solid, the quoted rate thus means \(\gamma=1\) per ps. The exchange coefficient is

\[
K=3\times1000\times1\times8.617\times10^{-5}
=0.2585\ \text{eV/(ps K)},
\]

or 41.42 nW/K, and the offset is

\[
\Delta=\frac PK=\frac{0.6242}{0.2585}\ \text{K}\approx2.41\ \text{K} .
\]

The source runs 2.4 K below its target and the sink 2.4 K above. If the quoted 1 per ps were instead the kinetic-energy rate of free particles, \(\gamma\) would be half as large and the offset would be 4.83 K. A stated relaxation rate is therefore incomplete until one knows which energy it refers to.

The power law can be tested without using the thermostat terms to obtain the current. In the same chain, let only the four atoms at each end be thermostatted, at 1 per ps and around 500 K. The current through the middle bond follows from the correlations between displacements and velocities. The targets were set so that this current was 0.1 nW per atom of one reservoir, the same as 100 nW for 1000 atoms. The source was then 2.414 K below its target and the sink 2.414 K above.

A second test used an anharmonic chain of four unit masses, with bond force \(s+s^3\) at extension \(s\). The end atoms had \(\gamma=1\) and targets 2.0 and 0.5, in units with \(k_B=1\). A stochastic simulation gave a bond current of 0.393. The thermostat formula, averaged over the two ends, gave 0.390. The difference is 0.7 percent of the bond current, comparable with the statistical uncertainty of a run of this size, which is about 0.5 percent.

### (c) Conductance and the choice of damping

Let \(\Delta T_0\) be the difference of the targets. The offsets of source and sink both reduce the actual difference between the blocks:

\[
\bar T_h-\bar T_c=\Delta T_0-\frac{2P}{K} .
\]

Define the conductance \(G=P/(\bar T_h-\bar T_c)\) and the apparent conductance \(G_a=P/\Delta T_0\). Dividing the equation by \(P\) and rearranging gives

\[
\frac1{G_a}=\frac1G+\frac2K .
\]

Each thermostat acts as a thermal resistance \(1/K\) in series with the sample. The relation follows from the definition of \(G\) and does not imply that \(G\) is independent of \(\gamma\). For the present numbers,

\[
\bar T_h-\bar T_c=20-2\times2.414=15.17\ \text{K},
\]

\[
G_a=\frac{100}{20}=5.00\ \text{nW/K},\qquad
G=\frac{100}{15.17}=6.59\ \text{nW/K} .
\]

The apparent value is 24 percent below \(G\), relative to \(G\). The cure is to use the measured mean temperatures of the blocks. This removes the thermostat term \(2/K\), but \(G\) still includes any thermal resistance inside the blocks and at their contacts with the sample. The targets are an adequate substitute when \(2G/K\ll1\); here \(2G/K\) is about 0.32. The power of 100 nW at a target difference of 20 K is a chosen operating point, not a computed property of SiC.

At fixed power and fixed \(N\), the offset falls as \(1/\gamma\). It does not follow that stronger damping always raises the current at fixed targets, because \(G\) may change as well. Consider one thermostatted atom, bound with frequency \(\omega_0\) and driven by its neighbour with a force of amplitude \(f\) and frequency \(\omega\). Its displacement \(x\) obeys

\[
\ddot x+\gamma\dot x+\omega_0^2x=\frac fm e^{-i\omega t},
\]

so the squared velocity amplitude is

\[
|\dot x|^2=\frac{f^2}{m^2}\,
\frac{\omega^2}{(\omega_0^2-\omega^2)^2+\omega^2\gamma^2} .
\]

The mean power lost to friction is \(\tfrac12m\gamma|\dot x|^2\). Dividing numerator and denominator by \(\omega^2\) gives

\[
P_{\rm abs}=\frac{f^2}{2m}\,
\frac{\gamma}{\gamma^2+(\omega_0^2-\omega^2)^2/\omega^2} .
\]

Away from resonance this rises in proportion to \(\gamma\) for weak damping and falls as \(1/\gamma\) for strong damping. A strongly damped atom hardly responds to its neighbour's force, and so it takes up little energy from it.

The 12-atom chain with thermostatted ends shows the same rise and fall. With the targets held fixed, its current at \(\gamma=30\) per ps was 4.0 times the current at 1 per ps, but at 3000 per ps it was only 0.10 times that current. These factors belong to this short chain, change with its spring constants and bond directions, and do not give the best \(\gamma\) for a SiC block. They do show that \(G\) itself can depend on \(\gamma\): from 30 to 3000 per ps the thermostat resistance \(2/K\) falls, yet the current falls too. The dependence is not confined to strong damping. In a straight 12-atom chain with the same masses and bond stiffnesses, \(G\), taken from the measured block temperatures, is about 0.16 times its value at 1 per ps when \(\gamma=0.1\) per ps, 0.48 times at 30 per ps and 0.011 times at 3000 per ps. A fall at strong damping is what the one-atom formula leads one to expect, since strongly damped atoms hardly respond to their undamped neighbours. Stronger damping can therefore shrink the offset, but it may also change the conductance that is to be measured, so it does not replace the use of the measured temperatures.

### (d) Averaging time

The offset is small, so the noise can be estimated at equilibrium. There, each velocity component is an independent Gaussian variable, and the instantaneous kinetic temperature is

\[
T_{\rm inst}=\frac{T}{3N}\sum_{i=1}^{3N}z_i^2 ,
\]

where the \(z_i\) have zero mean and unit variance. Since \(\langle z^4\rangle=3\), the variance of \(z^2\) is \(3-1=2\), and

\[
\sigma^2=\frac{T^2}{(3N)^2}\,3N\times2=\frac{2T^2}{3N} .
\]

At 500 K and \(N=1000\) this gives \(\sigma=12.9\) K, about five times the offset. A single reading of the temperature cannot reveal it.

For the time average, treat the block as a harmonic solid on its own. Let \(c(s)\) be the normalized velocity correlation of one mode after a delay \(s\). For Gaussian variables the normalized correlation of the squares is \(c^2(s)\). When the averaging time \(t\) is much longer than \(1/\gamma\), a mode contributes to the variance of the mean its instantaneous variance times

\[
\frac2t\int_0^\infty c^2(s)\,ds .
\]

The integral follows from an energy argument. At equilibrium the position and velocity of a mode are uncorrelated at equal times. Hence \(c(s)\) is the velocity of a noise-free oscillator released with zero displacement and unit velocity. Its energy, initially \(\tfrac12\), is lost at the rate \(\gamma c^2\) and ends at zero, so

\[
\gamma\int_0^\infty c^2\,ds=\frac12 .
\]

The integral is \(1/(2\gamma)\) for every mode, whatever its frequency. The standard error of the mean temperature is therefore

\[
\delta T=\frac{\sigma}{\sqrt{\gamma t}} .
\]

Five percent of the offset is 0.1207 K, which requires

\[
t=\frac{\sigma^2}{\gamma\,\delta T^2}
=\frac{(12.91)^2}{1\times(0.1207)^2}\ \text{ps}
\approx1.1\times10^4\ \text{ps} .
\]

Coupling to the sample changes the correlations, so this is an estimate for the actual source or sink. In the straight 12-atom chain of part (c) at \(\gamma=1\) per ps the coupling shortens the required time to 0.57 of the isolated value, which matches the factor \((1+G/K)/(1+2G/K)\). For the present \(G/K\) this factor is 0.88, giving about \(1.0\times10^4\) ps.

### (e) What the simple offset leaves out

**Temperature profile.** Suppose that heat diffuses inside the source with conductivity \(k\). Let the block have length \(L\), cross-section \(A\) and atomic density \(n\). The sample touches the face \(z=0\), and no heat crosses the face \(z=L\). With \(\theta(z)=T_0-T(z)\), the thermostat supplies \(g\theta\) per unit volume, where \(g=3n\gamma k_B\). The steady heat balance is

\[
kT''+g\theta=0 .
\]

Since \(T''=-\theta''\), this becomes

\[
\theta''=\frac{\theta}{\lambda^2},\qquad \lambda^2=\frac kg .
\]

The solution with \(\theta'(L)=0\) is \(\theta=C\cosh[(L-z)/\lambda]\). Heat leaves through \(z=0\) towards negative \(z\), so \(kT'(0)=P/A\), or \(-k\theta'(0)=P/A\). Writing \(x=L/\lambda\), we obtain

\[
C=\frac{P\lambda}{kA\sinh x},\qquad
\theta(0)=C\cosh x=\frac{P\lambda}{kA}\coth x .
\]

The mean offset is

\[
\bar\theta=\frac1L\int_0^L\theta\,dz=\frac{C\lambda\sinh x}{L}
=\frac{P\lambda^2}{kAL}=\frac{P}{gAL}=\frac PK ,
\]

because \(nAL=N\). The profile leaves the mean unchanged, as part (a) requires, but the face in contact with the sample is further from the target:

\[
\frac{\theta(0)}{\bar\theta}=x\coth x .
\]

For a short block the ratio tends to 1. For a long block \(\theta(0)\) tends to \(P\lambda/(kA)\). Adding length at fixed cross-section then lowers the mean offset but no longer the offset at the face.

With a rough lattice constant of 4.36 angstrom, the block is 21.8 angstrom long. A rough conductivity of 30 W/(m K) gives \(\lambda=27.4\) angstrom and \(x=0.796\). The ratio is 1.20, and the face is about 2.9 K from the target. This is an indication only, since phonons in SiC can travel further than the length of the block between collisions, and diffusion then fails inside it.

**Quantum statistics.** Suppose instead that the block represents a quantum solid in which the energy of every mode relaxes at \(\gamma\). The power is then

\[
P=\gamma[E(T_0)-E(\bar T)]\approx\gamma C_V(T_0-\bar T),
\]

so the classical heat capacity \(3Nk_B\) is replaced by \(C_V\). In the Debye model, a mode with \(y=\omega/(k_BT)\) contributes \(k_By^2e^y/(e^y-1)^2\), and the number of modes per unit frequency is \(9N\omega^2/\omega_D^3\) up to the cutoff \(\omega_D=k_B\Theta\). Changing the variable from \(\omega\) to \(y\) gives

\[
\frac{C_V}{3Nk_B}=3\left(\frac T\Theta\right)^3
\int_0^{\Theta/T}\frac{y^4e^y}{(e^y-1)^2}\,dy .
\]

For \(T=500\) K and a rough Debye temperature \(\Theta=1200\) K the ratio is 0.762. The offset becomes \(2.414/0.762\approx3.2\) K, an increase of 31 percent over the classical value. The result is sensitive to the rough input: for \(\Theta\) between 1000 and 1400 K the offset ranges from about 2.9 to 3.5 K. Evaluated at the actual targets with \(\Theta=1200\) K, it is 3.1 K for the source and 3.2 K for the sink. The Debye spectrum is itself a rough description of SiC, which has optical modes.

**Comparison with real SiC.** A temperature of 500 K is hot for a power device but within the range for which SiC is of interest. The conductivity used here is meant for a nanoscale layer; bulk crystals conduct far better. The heat flux, 100 nW through a square of side 21.8 angstrom, is about \(2\times10^{10}\) W/m², which is orders of magnitude above the average flux in a power device. Such a flux serves to make a temperature difference visible above the noise of a small simulation. The damping rate is likewise a setting of the thermostat, not a property of SiC. Classical statistics is not accurate for real SiC at this temperature: the estimate above moves the offset from 2.4 K to about 3.2 K. A classical simulation will nevertheless show the classical offset, because the result of part (a) rests only on the classical kinetic energy of its atoms. This requires a time step short enough that the integrator's own error in the kinetic temperature is small against the offset. An error of only 0.5 percent at 500 K is 2.5 K, as large as the offset itself. A run with both targets equal, where no heat should flow on average, reveals such an error.

## Calculated quantities

```
atoms in reservoir: 1000
damping rate: 1 1/ps
power: 100 nW
power, converted: 0.6242 eV/ps
Boltzmann constant: 8.617333e-05 eV/K
exchange coefficient: 0.2585 eV/(ps K)
exchange coefficient, converted: 41.42 nW/K
offset from target: 2.414 K
offset if free-particle rate is 1/ps: 4.829 K
harmonic chain: hot reservoir below target: 2.414 K
harmonic chain: cold reservoir above target: 2.414 K
solid: measured energy-relaxation rate: 0.9994 1/ps
free particle: kinetic-energy rate: 2 1/ps
anharmonic chain: bath flow: 0.3897 (reduced)
anharmonic chain: bond flow: 0.3925 (reduced)
chain current at damping 1/ps, relative to 1/ps: 1
chain current at damping 30/ps, relative to 1/ps: 3.999
chain current at damping 3000/ps, relative to 1/ps: 0.1013
mean target temperature: 500 K
hot target: 510 K
cold target: 490 K
target difference: 20 K
true reservoir difference: 15.17 K
apparent conductance: 5 nW/K
true conductance: 6.591 nW/K
conductance underestimate: 24.14 %
instantaneous temperature noise: 12.91 K
wanted standard error, 5% of offset: 0.1207 K
averaging time needed: 1.144e+04 ps
SiC lattice constant, rough input: 4.36 angstrom
cells along each edge: 5
reservoir edge length: 21.8 angstrom
layer conductivity, rough input: 30 W/(m K)
thermal decay length: 27.39 angstrom
ratio of edge to decay length: 0.7958
face offset / mean offset: 1.203
offset at inner face: 2.904 K
Debye temperature, rough input: 1200 K
quantum / classical heat capacity: 0.7622
offset with quantum heat capacity: 3.168 K
```
